# Field-induced dipole interaction and van der Waals scattering of rubidium atoms: a program that tests the result

```python
"""
Result under test (Hartree atomic units):
two spherical ground-state atoms in a static field F interact at long range as
    U = C3*(1 - 3*cos(theta)^2)/R^3,   C3 = alpha^2*F^2,
in addition to -C6/R^6.  With reduced mass mu, the dipole length D = mu*C3
equals the van der Waals length Rv = (2*mu*C6)^(1/4)/2 at the field
    F* = sqrt(Rv/mu)/alpha.
alpha: static dipole polarizability; theta: angle between field and atom axis.
Rubidium is computed with PBE0, an effective core potential and linear response.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import eval_legendre, gamma, jv
from pyscf import ao2mo, gto, dft, lib
from pyscf.tdscf import uhf as td_uhf

lib.num_threads(1)

# ---------------------------------------------------------------------------
# Angular law from explicit Coulomb sums between two small dipoles
# ---------------------------------------------------------------------------
def coulomb_pair(theta, distance=100.0, length=1.0):
    """Energy of two parallel unit dipoles, each made of two point charges."""
    axis = distance * np.array([np.sin(theta), 0.0, np.cos(theta)])
    half = np.array([0.0, 0.0, length / 2])
    charge = 1.0 / length
    return sum(sa * sb * charge**2 / np.linalg.norm(axis + sb * half - sa * half)
               for sa in (1, -1) for sb in (1, -1))

angles = np.array([0.0, 0.4, np.arccos(1 / np.sqrt(3)), 1.2, np.pi / 2])
for theta in angles:
    scaled = coulomb_pair(theta) * 100.0**3
    # finite dipole length leaves a relative error of order (1/100)^2
    assert abs(scaled - (1 - 3 * np.cos(theta)**2)) < 2e-3

# ---------------------------------------------------------------------------
# Two quantum atoms, each with one s state and three p states
# ---------------------------------------------------------------------------
gap, transition_dipole = 1.0, 1.0
dipole_ops = []
for k in range(3):
    op = np.zeros((4, 4))
    op[0, k + 1] = op[k + 1, 0] = transition_dipole
    dipole_ops.append(op)
level_op = np.diag([0.0, gap, gap, gap])
unit = np.eye(4)

def pair_energy(field, theta, coupling):
    """Ground energy of the pair; coupling stands for 1/R^3."""
    n = np.array([np.sin(theta), 0.0, np.cos(theta)])
    h = np.kron(level_op, unit) + np.kron(unit, level_op)
    h -= field * (np.kron(dipole_ops[2], unit) + np.kron(unit, dipole_ops[2]))
    for i in range(3):
        for j in range(3):
            tensor = float(i == j) - 3 * n[i] * n[j]
            h += coupling * tensor * np.kron(dipole_ops[i], dipole_ops[j])
    return np.linalg.eigvalsh(h)[0]

def one_atom_energy(field):
    return np.linalg.eigvalsh(level_op - field * dipole_ops[2])[0]

step = 1e-3
model_alpha = -(one_atom_energy(step) - 2 * one_atom_energy(0)
                + one_atom_energy(-step)) / step**2
model_field, model_coupling = 5e-3, 1e-4
model_rows = []
for theta in angles:
    odd = (pair_energy(model_field, theta, model_coupling)
           - pair_energy(model_field, theta, -model_coupling)) / 2
    measured = odd / (model_coupling * model_field**2)
    predicted = model_alpha**2 * (1 - 3 * np.cos(theta)**2)
    # remaining difference: hyperpolarizability, relative order field^2
    assert abs(measured - predicted) < 1e-3 * model_alpha**2
    model_rows.append((np.degrees(theta), measured, predicted))

g = 1e-3
zero_plus, zero_minus = pair_energy(0, 0.7, g), pair_energy(0, 0.7, -g)
assert abs(zero_plus - zero_minus) < 1e-12      # no 1/R^3 term without field
model_c6_diag = -(zero_plus + zero_minus) / (2 * g**2)
model_c6_integral = 3 / np.pi * quad(
    lambda w: (2 * gap * transition_dipole**2 / (gap**2 + w**2))**2, 0, np.inf)[0]
assert abs(model_c6_diag / model_c6_integral - 1) < 1e-4

# ---------------------------------------------------------------------------
# Zero-energy scattering with coupled s, d, g waves; lengths in units of Rv
# ---------------------------------------------------------------------------
waves = np.array([0, 2, 4])
nodes, weights = np.polynomial.legendre.leggauss(20)
angular = np.array([[np.sqrt((2 * a + 1) * (2 * b + 1)) / 2
                     * np.sum(weights * eval_legendre(a, nodes)
                              * (1 - 3 * nodes**2) * eval_legendre(b, nodes))
                     for b in waves] for a in waves])
assert abs(angular[0, 0]) < 1e-12
assert abs(angular[0, 1] + 2 / np.sqrt(5)) < 1e-12

def scatter(wall_phase, dipole_length, points=8000, outer=1000.0):
    """Hard wall at x0 = sqrt(2/wall_phase); logarithmic radial grid."""
    x0 = np.sqrt(2 / wall_phase)
    t = np.linspace(np.log(x0), np.log(outer), points + 2)
    h, x = t[1] - t[0], np.exp(t[1:-1])
    size = 3 * points
    band = np.zeros((7, size))
    band[0, 3:] = 1.0
    band[6, :-3] = 1.0
    for c, wave in enumerate(waves):
        q = (wave + 0.5)**2 - 16 / x**4 + 2 * dipole_length * angular[c, c] / x
        band[3, c::3] = -2 - h**2 * q
    for c in (0, 1):
        off = -h**2 * 2 * dipole_length * angular[c, c + 1] / x
        band[2, c + 1::3] = off
        band[4, c::3] = off
    rhs = np.zeros(size)
    rhs[-3] = -1.0                         # s wave fixed at the outer edge
    phi = solve_banded((3, 3), band, rhs).reshape(points, 3)
    u = np.sqrt(x)[:, None] * phi
    i, j = np.searchsorted(x, [100.0, 300.0])
    slope = (u[j, 0] - u[i, 0]) / (x[j] - x[i])
    length = x[i] - u[i, 0] / slope
    return length, u[i, 1] / slope, x[i]

phases = 18 + np.pi * (np.arange(12) + 0.5) / 12
free_lengths = np.array([scatter(p, 0.0)[0] for p in phases])
bessel_lengths = gamma(0.75) / gamma(1.25) * jv(-0.25, phases) / jv(0.25, phases)
# a small phase error e of the grid changes the length by about e*(1 + a^2)
assert np.all(abs(free_lengths - bessel_lengths) < 0.02 * (1 + bessel_lengths**2))
median_shift = {}
strong_results = None
for ratio in (0.1, 1.0):
    results = [scatter(p, ratio) for p in phases]
    lengths = np.array([r[0] for r in results])
    median_shift[ratio] = np.median(abs(lengths - free_lengths))
    strong_results = results
assert median_shift[1.0] > 0.05
assert median_shift[0.1] < 0.1 * median_shift[1.0]
a_s, d_wave, x_probe = min(strong_results, key=lambda r: abs(r[0]))
drive = 2 * angular[0, 1]
d_wave_formula = -drive / 6 + drive * a_s / (4 * x_probe)
assert abs(d_wave / d_wave_formula - 1) < 0.03
tail_ratio = np.sqrt(drive**2 / 6)

# ---------------------------------------------------------------------------
# Rubidium: electronic structure
# ---------------------------------------------------------------------------
basis = [[0, [0.006 * 2.0**k, 1.0]] for k in range(12)]
basis += [[1, [0.008 * 2.0**k, 1.0]] for k in range(11)]
basis += [[2, [0.05 * 2.0**k, 1.0]] for k in range(6)]

def make_atom(charge, spin):
    return gto.M(atom="Rb 0 0 0", basis={"Rb": basis}, ecp={"Rb": "def2-tzvp"},
                 charge=charge, spin=spin, verbose=0)

def run_scf(mol, functional="pbe0", field=0.0, guess=None):
    mf = dft.UKS(mol)
    mf.chkfile = None                      # keep everything in memory
    mf.xc = functional
    mf.grids.atom_grid = {"Rb": (70, 110)}
    mf.grids.prune = None
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    if field != 0.0:
        h_field = mf.get_hcore() + field * mol.intor("int1e_r")[2]
        mf.get_hcore = lambda *args: h_field
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf

def induced_dipole(mf):
    density = mf.make_rdm1()
    return -np.einsum("ij,ji->", mf.mol.intor("int1e_r")[2], density[0] + density[1])

atom = make_atom(0, 1)
assert atom.nelectron == 9
ground = run_scf(atom)
ground_density = ground.make_rdm1()
assert abs(induced_dipole(ground)) < 1e-3

# The response routine transforms integrals through scratch files when it is
# given a molecule; here it receives the same integrals as an array in memory.
repulsion = atom.intor("int2e", aosym="s8")
library_transform = ao2mo.general

def transform_in_memory(source, orbitals, *args, **kwargs):
    return library_transform(repulsion, orbitals, *args, **kwargs)

ao2mo.general = transform_in_memory
(a_aa, a_ab, a_bb), (b_aa, b_ab, b_bb) = td_uhf.get_ab(ground)
ao2mo.general = library_transform

na = a_aa.shape[0] * a_aa.shape[1]
nb = a_bb.shape[0] * a_bb.shape[1]

def join(aa, ab, bb):
    ab = ab.reshape(na, nb)
    return np.block([[aa.reshape(na, na), ab], [ab.T, bb.reshape(nb, nb)]])

a_matrix, b_matrix = join(a_aa, a_ab, a_bb), join(b_aa, b_ab, b_bb)
position = atom.intor("int1e_r")

def transition_vector(component):
    parts = []
    for s in (0, 1):
        c, occ = ground.mo_coeff[s], ground.mo_occ[s] > 0
        parts.append((c[:, occ].T @ position[component] @ c[:, ~occ]).ravel())
    return np.concatenate(parts)

root = np.linalg.cholesky(a_matrix - b_matrix)
square_energy, modes = np.linalg.eigh(root.T @ (a_matrix + b_matrix) @ root)
assert square_energy[0] > 0
energies = np.sqrt(square_energy)
strength = 2 * (modes.T @ (root.T @ transition_vector(2)))**2
strength_x = 2 * (modes.T @ (root.T @ transition_vector(0)))**2
alpha = np.sum(strength / square_energy)
alpha_x = np.sum(strength_x / square_energy)
assert abs(alpha_x / alpha - 1) < 2e-3          # isotropic response

# Imaginary-frequency integral against the explicit double sum over excitations
p, w = np.polynomial.legendre.leggauss(60)
scale = 0.1
omega = scale * (1 + p) / (1 - p)
omega_weight = w * 2 * scale / (1 - p)**2
alpha_imag = np.array([np.sum(strength / (square_energy + o**2)) for o in omega])
c6 = 3 / np.pi * np.sum(omega_weight * alpha_imag**2)
pair_sum = energies[:, None] + energies[None, :]
c6_sum = 1.5 * np.sum(np.outer(strength / energies, strength / energies) / pair_sum)
assert abs(c6 / c6_sum - 1) < 1e-5

probe_field = 2e-4
alpha_field = induced_dipole(run_scf(atom, field=probe_field,
                                     guess=ground_density)) / probe_field
# grid and nonlinear response limit this agreement
assert abs(alpha_field / alpha - 1) < 5e-3
alpha_pbe = induced_dipole(run_scf(atom, "pbe", probe_field,
                                   ground_density)) / probe_field

# ---------------------------------------------------------------------------
# Rubidium: field at which D = Rv
# ---------------------------------------------------------------------------
mass_number = 87
mu = mass_number * constants.atomic_mass / constants.m_e / 2
rv = 0.5 * (2 * mu * c6)**0.25
field_star = np.sqrt(rv / mu) / alpha
c3 = (alpha * field_star)**2
dipole_scf = induced_dipole(run_scf(atom, field=field_star, guess=ground_density))
assert abs(mu * dipole_scf**2 / rv - 1) < 0.02  # D from the SCF dipole equals Rv
crossing = (c6 / (2 * c3))**(1 / 3)
assert abs(crossing / rv - 4**(1 / 3)) < 1e-8
ionization = run_scf(make_atom(1, 0)).e_tot - ground.e_tot
saddle_field = ionization**2 / 4
assert field_star < 0.1 * saddle_field
field_unit = constants.physical_constants["atomic unit of electric field"][0]
field_kv_cm = field_star * field_unit / 1e5

print("MODEL PAIR (gap = 1, transition dipole = 1, model units)")
print(f"polarizability                     {model_alpha:.4f}")
print(f"field, 1/R^3                       {model_field:.4f}, {model_coupling:.1e}")
print("theta (deg), U R^3/F^2 diagonalized, formula")
for row in model_rows:
    print(f"  {row[0]:6.2f}  {row[1]:9.4f}  {row[2]:9.4f}")
print(f"C6 diagonalized, integral          {model_c6_diag:.5f}, {model_c6_integral:.5f}")
print("SCATTERING MODEL (lengths in units of Rv)")
print(f"s-s and s-d angular elements       {abs(angular[0, 0]):.4f}, {angular[0, 1]:.5f}")
print(f"R^-4 tail length / D               {tail_ratio:.4f}")
print(f"d-wave amplitude, numerical        {d_wave:.4f}")
print(f"d-wave amplitude, formula          {d_wave_formula:.4f}")
print(f"number of wall positions           {len(phases)}")
print(f"median length change, D = 0.1 Rv   {median_shift[0.1]:.5f}")
print(f"median length change, D = Rv       {median_shift[1.0]:.4f}")
print("RUBIDIUM, PBE0 (atomic units unless stated)")
print(f"explicit electrons                 {atom.nelectron}")
print(f"basis functions                    {atom.nao}")
print(f"alpha, linear response             {alpha:.2f}")
print(f"alpha, finite field                {alpha_field:.2f}")
print(f"finite field used                  {probe_field:.1e}")
print(f"alpha, PBE finite field            {alpha_pbe:.2f}")
print(f"C6, frequency integral             {c6:.1f}")
print(f"C6, sum over excitations           {c6_sum:.1f}")
print(f"mass number                        {mass_number}")
print(f"reduced mass                       {mu:.1f}")
print(f"van der Waals length Rv            {rv:.3f}")
print(f"crossover field F*                 {field_star:.4e}")
print(f"crossover field F* (kV/cm)         {field_kv_cm:.1f}")
print(f"C3 at F*                           {c3:.4e}")
print(f"induced dipole alpha F*            {alpha * field_star:.5f}")
print(f"induced dipole, SCF at F*          {dipole_scf:.5f}")
print(f"D from SCF dipole                  {mu * dipole_scf**2:.3f}")
print(f"head-to-tail crossing distance     {crossing:.2f}")
print(f"C3/Rv^3 at F*                      {c3 / rv**3:.3e}")
print(f"ionization energy                  {ionization:.5f}")
print(f"saddle-point ionization field      {saddle_field:.3e}")
print(f"saddle field / F*                  {saddle_field / field_star:.1f}")
print("ALL CHECKS PASSED")
```

It prints:

```
MODEL PAIR (gap = 1, transition dipole = 1, model units)
polarizability                     2.0000
field, 1/R^3                       0.0050, 1.0e-04
theta (deg), U R^3/F^2 diagonalized, formula
    0.00    -7.9992    -8.0000
   22.92    -6.1796    -6.1802
   54.74    -0.0000    -0.0000
   68.75     2.4241     2.4244
   90.00     3.9996     4.0000
C6 diagonalized, integral          3.00000, 3.00000
SCATTERING MODEL (lengths in units of Rv)
s-s and s-d angular elements       0.0000, -0.89443
R^-4 tail length / D               0.7303
d-wave amplitude, numerical        0.2976
d-wave amplitude, formula          0.2971
number of wall positions           12
median length change, D = 0.1 Rv   0.00447
median length change, D = Rv       0.3909
RUBIDIUM, PBE0 (atomic units unless stated)
explicit electrons                 9
basis functions                    75
alpha, linear response             393.85
alpha, finite field                393.75
finite field used                  2.0e-04
alpha, PBE finite field            361.38
C6, frequency integral             6354.4
C6, sum over excitations           6354.4
mass number                        87
reduced mass                       79295.6
van der Waals length Rv            89.086
crossover field F*                 8.5103e-05
crossover field F* (kV/cm)         437.6
C3 at F*                           1.1235e-03
induced dipole alpha F*            0.03352
induced dipole, SCF at F*          0.03351
D from SCF dipole                  89.066
head-to-tail crossing distance     141.41
C3/Rv^3 at F*                      1.589e-09
ionization energy                  0.15465
saddle-point ionization field      5.979e-03
saddle field / F*                  70.3
ALL CHECKS PASSED
```
